# Schottky Equilibrium and Fully Ionized Vacancy Concentrations in Hafnia: a numerical check

```python
"""Schottky equilibrium of fully ionized vacancies in HfO2.

Result under test: x_H * x_O**2 = K = exp(-g/kT), where x_H and x_O are
vacant fractions of the Hf and O sublattices, with all O sites taken as
equivalent, and g is the Gibbs energy of
one V_Hf(4-) plus two V_O(2+), without configurational entropy.
With these defects alone, x_H = x_O = K**(1/3). For N formula units per
volume, c_H = N*x_H, c_O = 2*N*x_O and c_H*c_O**2 = 4*N**3*K.
Energies are in eV, lengths in nm, printed concentrations in cm^-3.
Material parameters are rough model inputs, not measured results.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln, comb

k_ev = const.k / const.e
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm


def log_choose(total, chosen):
    return (gammaln(total + 1) - gammaln(chosen + 1)
            - gammaln(total - chosen + 1))


def counted_fractions(hf_atoms, acceptors, g_over_kt):
    """Average vacant fractions from the explicit partition sum."""
    trios = np.arange(0, 60001, dtype=float)
    cells = hf_atoms + acceptors + trios
    oxygen_vacancies = 2 * trios + acceptors / 2
    log_weight = (gammaln(cells + 1) - gammaln(trios + 1)
                  - gammaln(acceptors + 1) - gammaln(hf_atoms + 1)
                  + log_choose(2 * cells, oxygen_vacancies)
                  - trios * g_over_kt)
    weight = np.exp(log_weight - log_weight.max())
    weight /= weight.sum()
    return (np.sum(weight * trios / cells),
            np.sum(weight * oxygen_vacancies / (2 * cells)),
            np.sum(weight * acceptors / cells))


def doped_oxygen_fraction(K, acceptor_fraction):
    def charge(log_x):
        x = np.exp(log_x)
        return x - K / x**2 - acceptor_fraction / 4
    return np.exp(brentq(charge, -45, 0))


def frenkel_oxygen_fraction(K, K_frenkel):
    def charge(log_x):
        x = np.exp(log_x)
        return x - K / x**2 - K_frenkel / (2 * x)
    return np.exp(brentq(charge, -45, 0))


def concentrations_from_potential(g_hf, g_o, kT, density):
    """Find the electric potential energy that makes the crystal neutral."""
    def densities(potential):
        c_hf = density * np.exp(-(g_hf - 4 * potential) / kT)
        c_o = 2 * density * np.exp(-(g_o + 2 * potential) / kT)
        return c_hf, c_o

    def charge(potential):
        c_hf, c_o = densities(potential)
        return (2 * c_o - 4 * c_hf) / (2 * c_o + 4 * c_hf)
    return densities(brentq(charge, -10, 10, xtol=1e-14))


# Counting test, without and with acceptors
test_g = 9.0
test_K = np.exp(-test_g)
for acceptor_number in (0, 8000):
    x_hf, x_o, x_acc = counted_fractions(400000, acceptor_number, test_g)
    assert abs(x_hf * x_o**2 / test_K - 1) < 1e-3
    assert abs(x_o / doped_oxygen_fraction(test_K, x_acc) - 1) < 1e-3
    if acceptor_number == 0:
        counted_x = x_hf
        assert abs(x_hf / np.exp(-test_g / 3) - 1) < 1e-3

# Counting test with oxygen interstitials, one interstitial site per cell
trios = np.arange(0, 701, dtype=float)[:, None]
interstitials = np.arange(0, 1301, dtype=float)[None, :]
cells = 100000 + trios
vacancies = 2 * trios + interstitials
log_weight = (log_choose(cells, trios) + log_choose(2 * cells, vacancies)
              + log_choose(cells, interstitials)
              - 18 * trios - 11 * interstitials)
weight = np.exp(log_weight - log_weight.max())
weight /= weight.sum()
x_counted = np.sum(weight * vacancies / (2 * cells))
x_predicted = frenkel_oxygen_fraction(np.exp(-18), np.exp(-11))
# finite occupation and finite crystal size are below two per cent here
assert abs(x_counted / x_predicted - 1) < 0.02

# Main example: sintered target
T = 1900.0
g = 7.5
cell_volume = 0.034
kT = k_ev * T
N = 1e21 / cell_volume
K = np.exp(-g / kT)
x0 = K**(1 / 3)
K_c = 4 * N**3 * K
c_hf = (K_c / 4)**(1 / 3)
c_o = (2 * K_c)**(1 / 3)
for g_hf in (5.5, 7.5, 9.5):
    solved = concentrations_from_potential(g_hf, (g - g_hf) / 2, kT, N)
    assert np.allclose(solved, (c_hf, c_o), rtol=1e-9, atol=0)
    hf_left, o_left = N - solved[0], 2 * N - solved[1]
    assert abs((o_left - 2 * hf_left) / solved[1]) < 1e-6

# Slope with constant enthalpy and entropy
entropy_k = 5.0
inverse = 1 / kT
step = 1e-3 * inverse
logs = []
for beta in (inverse - step, inverse + step):
    free_energy = g - entropy_k / beta
    hf_density, _ = concentrations_from_potential(
        free_energy, 0.0, 1 / beta, N)
    logs.append(np.log(hf_density / N))
slope = (logs[1] - logs[0]) / (2 * step)
assert abs(slope + g / 3) < 1e-6


# Association with up to seven neighbouring oxygen vacancies
hf_o_distance, o_o_distance, neighbours = 0.21, 0.30, 7


def associated(K, kT, permittivity):
    bind = 8 * coulomb / (permittivity * hf_o_distance)
    repel = 4 * coulomb / (permittivity * o_o_distance)
    number = np.arange(neighbours + 1)
    factor = comb(neighbours, number) * np.exp(
        (number * bind - number * (number - 1) / 2 * repel) / kT)

    def charge(log_x):
        x = np.exp(log_x)
        return x - K / x**2 * np.sum((1 - number / 2) * factor * x**number)
    free_o = np.exp(brentq(charge, -40, -5))
    free_hf = K / free_o**2
    total = free_hf * np.sum(factor * free_o**number)
    return bind, repel, free_o, free_hf, total


association = {eps: associated(K, kT, eps) for eps in (20, 25, 30)}
for bind, repel, free_o, free_hf, total in association.values():
    charge_sum, hf_sum, bound_o_sum = 4 * free_o, 0.0, 0.0
    for state in product((0, 1), repeat=neighbours):
        energy = 0.0
        for i in range(neighbours):
            energy -= bind * state[i]
            for j in range(i):
                energy += repel * state[i] * state[j]
        population = free_hf * free_o**sum(state) * np.exp(-energy / kT)
        charge_sum += population * (2 * sum(state) - 4)
        hf_sum += population
        bound_o_sum += population * sum(state)
    assert abs(charge_sum) / (4 * hf_sum) < 1e-8
    assert abs(hf_sum / total - 1) < 1e-10
    assert abs((2 * free_o + bound_o_sum) / (2 * hf_sum) - 1) < 1e-8

# Debye screening; densities below are in nm^-3
eps_r = 25.0


def inverse_debye(hf, oxygen, thermal):
    return np.sqrt(4 * np.pi * coulomb / (eps_r * thermal)
                   * (16 * hf + 4 * oxygen))


hf_nm, o_nm = c_hf * 1e-21, c_o * 1e-21
debye = 1 / inverse_debye(hf_nm, o_nm, kT)
small_potential = 1e-3
area = quad(lambda u: 4 * hf_nm * np.exp(4 * u)
            - 2 * o_nm * np.exp(-2 * u), 0, small_potential)[0]
gradient = np.sqrt(8 * np.pi * coulomb / (eps_r * kT) * area)
assert abs(small_potential / gradient / debye - 1) < 5e-3

screen_energy = 24 * coulomb / (2 * eps_r * debye)


def screening_free_energy(change):
    kappa = inverse_debye(hf_nm + change, o_nm + 2 * change, kT)
    return -kT * kappa**3 / (12 * np.pi)


delta = 1e-4 * hf_nm
derivative = (screening_free_energy(delta)
              - screening_free_energy(-delta)) / (2 * delta)
assert abs(-derivative / screen_energy - 1) < 1e-6
screen_factor = np.exp(screen_energy / (3 * kT))

# Intrinsic carriers, both masses equal to the free-electron mass
gap = 5.0
band_density = 2 * (2 * np.pi * const.m_e * const.k * T
                    / const.h**2)**1.5 * 1e-6
n_i = band_density * np.exp(-gap / (2 * kT))
dos_factor = (2 * const.m_e * const.k * T / const.hbar**2)**1.5
fermi_integral = quad(lambda y: np.sqrt(y) * np.exp(-y - gap / (2 * kT))
                      / (1 + np.exp(-y - gap / (2 * kT))),
                      0, 60, epsabs=0, epsrel=1e-9)[0]
n_quad = dos_factor / (2 * np.pi**2) * fermi_integral * 1e-6
assert abs(n_quad / n_i - 1) < 1e-5

# Pressure window: electrons and holes each below 1% of 2*c_O
carrier_limit = 0.01 * 2 * c_o
assert carrier_limit > n_i
pressure_decades = 8 * np.log10(carrier_limit / n_i)
for sign in (-1, 1):
    relative_pressure = 10**(sign * pressure_decades / 2)

    def oxygen_at(log_n):
        return (n_i**2 * c_o
                / (np.exp(2 * log_n) * np.sqrt(relative_pressure)))

    def total_charge(log_n):
        n = np.exp(log_n)
        oxygen = oxygen_at(log_n)
        return (2 * oxygen + n_i**2 / n - 4 * K_c / oxygen**2 - n) / c_o
    root = brentq(total_charge, np.log(n_i) - 7, np.log(n_i) + 7)
    electrons = np.exp(root)
    majority = max(electrons, n_i**2 / electrons)
    assert abs(majority / carrier_limit - 1) < 0.01
    assert abs(oxygen_at(root) / c_o - 1) < 0.01

# Effects of dopants and interstitials on the main example
effects = {}
for ppm in (1, 10):
    oxygen = doped_oxygen_fraction(K, ppm * 1e-6)
    effects[f"acceptors {ppm} ppm"] = (oxygen / x0, K / oxygen**2 / x0)
for frenkel_energy in (5.0, 6.0):
    oxygen = frenkel_oxygen_fraction(K, np.exp(-frenkel_energy / kT))
    effects[f"interstitials, g_F={frenkel_energy:.0f} eV"] = (
        oxygen / x0, K / oxygen**2 / x0)
for eps, values in association.items():
    effects[f"association, eps={eps}"] = (values[2] / x0, values[3] / x0)
effects["Debye-Hueckel attraction"] = (screen_factor, screen_factor)
largest = max(effects, key=lambda name: max(
    abs(np.log(value)) for value in effects[name]))

# Capacitor film with the same Gibbs energy
film_T, thickness, side = 900.0, 10.0, 100.0
film_kT = k_ev * film_T
film_x = np.exp(-g / (3 * film_kT))
film_hf, film_o = N * film_x, 2 * N * film_x
film_volume = thickness * side**2
film_debye = 1 / inverse_debye(film_hf * 1e-21, film_o * 1e-21, film_kT)

print(f"Counting test: g/kT = {test_g:.1f}, K = {test_K:.5e}")
print(f"Counting test: summed x = {counted_x:.6f}")
print(f"Counting test: K^(1/3) = {np.exp(-test_g / 3):.6f}")
print(f"Target temperature = {T:.0f} K, kT = {kT:.5f} eV")
print(f"Schottky Gibbs energy g = {g:.1f} eV")
print(f"Volume per formula unit = {cell_volume:.3f} nm^3")
print(f"Formula-unit density N = {N:.4e} cm^-3")
print(f"g/kT = {g / kT:.4f}, K = {K:.4e}")
print(f"Vacant site fraction x = {x0:.4e}")
print(f"Concentration product K_c = {K_c:.4e} cm^-9")
print(f"Hf vacancies c_H = {c_hf:.4e} cm^-3")
print(f"O vacancies c_O = {c_o:.4e} cm^-3")
for other_g in (6.0, 9.0):
    other_x = np.exp(-other_g / (3 * kT))
    print(f"For g = {other_g:.0f} eV: c_H = {N * other_x:.3e}, "
          f"c_O = {2 * N * other_x:.3e} cm^-3")
print(f"Slope of ln x against 1/kT = {slope:.4f} eV")
print(f"Entropy +{entropy_k:.0f} k multiplies x by "
      f"{np.exp(entropy_k / 3):.3f}")
print("Factors on free c_O and free c_H from neglected effects:")
for name, (oxygen_factor, hf_factor) in effects.items():
    print(f"  {name}: {oxygen_factor:.4g}, {hf_factor:.4g}")
print(f"Largest factor among these cases: {largest}")
print(f"Association distances: Hf-O {hf_o_distance:.2f}, "
      f"O-O {o_o_distance:.2f} nm")
print(f"Oxygen neighbours of one Hf site = {neighbours}")
for eps, values in association.items():
    print(f"eps={eps}: attraction {values[0]:.3f} eV, "
          f"repulsion {values[1]:.3f} eV")
    print(f"eps={eps}: total/ideal vacancy content = {values[4] / x0:.4g}")
print(f"Permittivity used for screening = {eps_r:.0f}")
print(f"Target Debye length = {debye:.2f} nm")
print(f"Gap used at target temperature = {gap:.1f} eV")
print(f"Intrinsic carrier density = {n_i:.3e} cm^-3")
print(f"Carrier limit, 1% of 2*c_O = {carrier_limit:.3e} cm^-3")
print(f"Oxygen-pressure window = {pressure_decades:.2f} decades")
print(f"Level margin for V_O(+)/V_O(2+) = 1%: {kT * np.log(200):.3f} eV")
print(f"Film temperature = {film_T:.0f} K, kT = {film_kT:.5f} eV")
print(f"Film thickness = {thickness:.0f} nm, square side = {side:.0f} nm")
print(f"Film formal c_H = {film_hf:.3e}, c_O = {film_o:.3e} cm^-3")
print(f"Film formal Hf-vacancy count = {film_hf * 1e-21 * film_volume:.3e}")
print(f"Film formal O-vacancy count = {film_o * 1e-21 * film_volume:.3e}")
print(f"Film formal Debye length = {film_debye:.3e} nm")
print(f"Film Debye length/thickness = {film_debye / thickness:.3e}")
print("no test failed")
```

Printed output:

```
Counting test: g/kT = 9.0, K = 1.23410e-04
Counting test: summed x = 0.049787
Counting test: K^(1/3) = 0.049787
Target temperature = 1900 K, kT = 0.16373 eV
Schottky Gibbs energy g = 7.5 eV
Volume per formula unit = 0.034 nm^3
Formula-unit density N = 2.9412e+22 cm^-3
g/kT = 45.8073, K = 1.2768e-20
Vacant site fraction x = 2.3373e-07
Concentration product K_c = 1.2995e+48 cm^-9
Hf vacancies c_H = 6.8744e+15 cm^-3
O vacancies c_O = 1.3749e+16 cm^-3
For g = 6 eV: c_H = 1.457e+17, c_O = 2.914e+17 cm^-3
For g = 9 eV: c_H = 3.243e+14, c_O = 6.486e+14 cm^-3
Slope of ln x against 1/kT = -2.5000 eV
Entropy +5 k multiplies x by 5.294
Factors on free c_O and free c_H from neglected effects:
  acceptors 1 ppm: 1.509, 0.4392
  acceptors 10 ppm: 10.7, 0.008726
  interstitials, g_F=5 eV: 1.165, 0.7363
  interstitials, g_F=6 eV: 1, 0.9993
  association, eps=20: 3.959, 0.06381
  association, eps=25: 1.179, 0.7198
  association, eps=30: 1.019, 0.9625
  Debye-Hueckel attraction: 1.039, 1.039
Largest factor among these cases: acceptors 10 ppm
Association distances: Hf-O 0.21, O-O 0.30 nm
Oxygen neighbours of one Hf site = 7
eps=20: attraction 2.743 eV, repulsion 0.960 eV
eps=20: total/ideal vacancy content = 9.013
eps=25: attraction 2.194 eV, repulsion 0.768 eV
eps=25: total/ideal vacancy content = 1.642
eps=30: attraction 1.829 eV, repulsion 0.640 eV
eps=30: total/ideal vacancy content = 1.076
Permittivity used for screening = 25
Target Debye length = 37.03 nm
Gap used at target temperature = 5.0 eV
Intrinsic carrier density = 9.348e+13 cm^-3
Carrier limit, 1% of 2*c_O = 2.750e+14 cm^-3
Oxygen-pressure window = 3.75 decades
Level margin for V_O(+)/V_O(2+) = 1%: 0.867 eV
Film temperature = 900 K, kT = 0.07756 eV
Film thickness = 10 nm, square side = 100 nm
Film formal c_H = 2.945e+08, c_O = 5.891e+08 cm^-3
Film formal Hf-vacancy count = 2.945e-08
Film formal O-vacancy count = 5.891e-08
Film formal Debye length = 1.231e+05 nm
Film Debye length/thickness = 1.231e+04
no test failed
```
